**Everhart's backscatter coefficient: derivation tests and the size of multiple scattering**

The program tests $\eta=(a-1+2^{-a})/(a+1)$ with $a=\pi N_Ak^2Z^2/(4Ac)$, the single-collision backscatter coefficient of a semi-infinite solid at normal incidence. Here $k=e^2/(4\pi\varepsilon_0)$, $Z$ and $A$ are the atomic number and molar mass, and $c$ is the Thomson-Whiddington constant in $E^2=E_0^2-c\rho s$, with density $\rho$ and path length $s$. It asserts that integrated Newtonian orbits follow the Rutherford deflection law, and that direct integration over depth and angle reproduces $\eta$ at 5, 10 and 20 keV as well as its depth distribution at 10 keV. It also asserts that a random simulation of single strong collisions agrees with the formula within five standard errors. For aluminium and copper the formula gives 0.046 and 0.093. A Monte Carlo simulation of all elastic collisions at 10 keV gives 0.103 and 0.207 with the same energy loss, and 0.159 and 0.324 with Bethe loss; the program asserts that each exceeds the formula by more than five standard errors. About 40% of the simulated returning electrons ever had a single deflection above 90 degrees. The simulation uses a screened Born cross-section and is not a substitute for measurement.

## Numerical check

```python
"""Everhart's single-scattering backscatter coefficient.

Result under test: eta = (a - 1 + 2**-a)/(a + 1),
a = pi N_A k^2 Z^2/(4 A c), for normal incidence on a semi-infinite solid.
k = e^2/(4 pi eps0); Z, A = atomic number and molar mass (g/mol);
c = Thomson-Whiddington constant in E^2 = E0^2 - c rho s (s = path length);
R = E0^2/(c rho) = range. Internal units: keV, nm; c in keV^2 cm^2/g.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / 1e3      # keV nm
RYD = sc.value("Rydberg constant times hc in eV") / 1e3  # keV
MC2 = sc.value("electron mass energy equivalent in MeV") * 1e3  # keV
C_TW = 4.0e5       # keV^2 cm^2/g, rough typical value
E0 = 10.0          # keV
CUT = 0.5          # keV, energy at which simulated electrons are stopped
# Z, molar mass g/mol, density g/cm^3, rough mean excitation energy keV
SOLIDS = {"Al": (13, 26.98, 2.70, 0.166), "Cu": (29, 63.55, 8.96, 0.32)}


def density(solid):
    return solid[2] * sc.N_A / solid[1] / 1e21         # atoms per nm^3


def a_param(solid, c=C_TW):
    return np.pi * sc.N_A * (K * 1e-7)**2 * solid[0]**2 / (4 * solid[1] * c)


def eta_formula(a):
    return (a - 1 + 2.0**(-a)) / (a + 1)


def eta_shallow(a, y):
    u = 1 - y
    return 2 * a * (1 - u**(a + 1)) / (a + 1) - (1 - u**a)


def bethe_log(solid, energy):
    return np.log(np.sqrt(np.e / 2) * energy / solid[3])


def bethe_c(solid, energy):
    """Local value of -d(E^2)/d(rho s) from Bethe's stopping power."""
    return (4 * np.pi * sc.N_A * (K * 1e-7)**2 * solid[0] / solid[1]
            * bethe_log(solid, energy))


# Newtonian orbits in an attractive 1/r field; length unit kZ/(2E)
def orbit_deflection(b):
    start = 1e4

    def motion(t, s):
        r3 = np.hypot(s[0], s[1])**3
        return [s[2], s[3], -s[0] / r3, -s[1] / r3]
    speed = np.sqrt(1 + 2 / np.hypot(start, b))
    end = solve_ivp(motion, (0, 2 * start), [-start, b, speed, 0],
                    method="DOP853", rtol=1e-10, atol=1e-10).y[:, -1]
    return abs(np.arctan2(end[3], end[2]))


orbit_error = 0.0
for b in (0.3, 1.0, 2.5):
    orbit_error = max(orbit_error,
                      abs(orbit_deflection(b) - 2 * np.arctan(1 / b)))
assert orbit_error < 1e-3   # finite starting distance of 1e4 units

# Direct integration over depth and solid angle in physical units
NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def cone_cross_section(solid, energy, m_min):
    """Rutherford cross-section for backward direction cosines m > m_min."""
    half = (1 - m_min) / 2
    m = m_min + half * (NODES + 1)
    dsigma = (K * solid[0] / (4 * energy))**2 / ((1 + m) / 2)**2
    return 2 * np.pi * half * np.sum(WEIGHTS * dsigma)


def eta_direct(solid, e_start, depth_fraction=0.5):
    loss = C_TW * solid[2] * 1e-7                      # keV^2/nm
    n = density(solid)

    def slopes(x, s):
        energy, beam, _ = s
        m_exit = min(1.0, loss * x / energy**2)
        return [-loss / (2 * energy),
                -n * beam * cone_cross_section(solid, energy, 0.0),
                n * beam * cone_cross_section(solid, energy, m_exit)]
    depth = depth_fraction * e_start**2 / loss
    return solve_ivp(slopes, (0, depth), [e_start, 1.0, 0.0],
                     rtol=1e-9, atol=1e-12).y[2, -1]


for solid in SOLIDS.values():
    a = a_param(solid)
    for e_start in (5.0, 10.0, 20.0):
        assert abs(eta_direct(solid, e_start) - eta_formula(a)) < 1e-6
    for y in (0.1, 0.25):
        assert abs(eta_direct(solid, E0, y) - eta_shallow(a, y)) < 1e-6
    a_bethe = a_param(solid, bethe_c(solid, E0))
    assert abs(a_bethe - solid[0] / (16 * bethe_log(solid, E0))) < 1e-9
for a in (1e-3, 5.0):
    integral = quad(lambda y: a * (1 - 2*y) * (1 - y)**(a - 1), 0, 0.5)[0]
    assert abs(integral - eta_formula(a)) < 1e-9
assert abs(eta_formula(1e-4) / 1e-4 - (1 - np.log(2))) < 1e-3
assert eta_formula(1e4) > 0.999


# Random single strong collisions, slab by slab
def eta_single_random(solid, number=200000, slabs=200):
    loss = C_TW * solid[2] * 1e-7
    thickness = E0**2 / loss / slabs
    beam, returned = number, 0
    for i in range(slabs // 2):
        x = (i + 0.5) * thickness
        e2 = E0**2 - loss * x
        impact_area = np.pi * (K * solid[0] / 2)**2 / e2
        hit = rng.binomial(beam, density(solid) * impact_area * thickness)
        beam -= hit
        # impact parameter uniform in area inside the 90 degree value
        b = np.sqrt(rng.random(hit))
        m = -np.cos(2 * np.arctan2(1.0, b))
        returned += np.count_nonzero(e2 - loss * x / m > 0)
    share = returned / number
    return share, np.sqrt(share * (1 - share) / number)


# All elastic collisions in a screened Rutherford potential
def screening(solid, energy):
    return RYD * solid[0]**(2 / 3) / (0.885**2 * 4 * energy)


def sample_sin2(alpha, size):
    r = rng.random(size)
    return alpha * r / (1 + alpha - r)


def eta_full_random(solid, use_bethe, number=30000):
    n = density(solid)
    z, uz = np.zeros(number), np.ones(number)
    energy = np.full(number, E0)
    largest = np.zeros(number)                         # largest sin^2(theta/2)
    count, returned, strong, collisions = 0, 0, 0, 0
    while z.size:
        alpha = screening(solid, energy)
        sigma = (4 * np.pi * (K * solid[0] / (4 * energy))**2
                 / (alpha * (1 + alpha)))
        step = rng.exponential(size=z.size) / (n * sigma)
        leaves = z + uz * step < 0
        path = step.copy()
        path[leaves] = -z[leaves] / uz[leaves]
        c = bethe_c(solid, energy) if use_bethe else C_TW
        e2 = energy**2 - c * solid[2] * 1e-7 * path
        alive = e2 > CUT**2
        out = leaves & alive
        returned += np.count_nonzero(out)
        strong += np.count_nonzero(largest[out] > 0.5)
        collisions += count * np.count_nonzero(out)
        keep = alive & ~leaves
        z = (z + uz * path)[keep]
        uz, largest = uz[keep], largest[keep]
        energy = np.sqrt(e2[keep])
        s2 = sample_sin2(screening(solid, energy), z.size)
        cos_t = 1 - 2 * s2
        sin_t = 2 * np.sqrt(s2 * (1 - s2))
        phi = 2 * np.pi * rng.random(z.size)
        uz = uz * cos_t + np.sqrt(np.maximum(0, 1 - uz**2)) * sin_t * np.cos(phi)
        uz = np.clip(uz, -1, 1)
        largest = np.maximum(largest, s2)
        count += 1
    share = returned / number
    error = np.sqrt(share * (1 - share) / number)
    return share, error, strong / returned, collisions / returned


# The angle sampler must reproduce the screened cross-section's mean
alpha_test = screening(SOLIDS["Al"], E0)
norm = quad(lambda s: (s + alpha_test)**-2, 0, 1, points=[0.01])[0]
mean = quad(lambda s: s * (s + alpha_test)**-2, 0, 1, points=[0.01])[0] / norm
assert abs(norm * alpha_test * (1 + alpha_test) - 1) < 1e-6
assert abs(sample_sin2(alpha_test, 1000000).mean() / mean - 1) < 0.03

print(f"beam energy E0 = {E0:.1f} keV")
print(f"Thomson-Whiddington constant c = {C_TW:.2e} keV^2 cm^2/g")
print(f"k = e^2/(4 pi eps0) = {K*1e3:.4f} eV nm")
print(f"a divided by Z^2/A = {a_param((1, 1.0, 1.0, 1.0)):.5f} g/mol")
print(f"small-a slope 1 - ln 2 = {1-np.log(2):.4f}")
print(f"largest orbit angle error = {orbit_error:.1e} rad")
for name, solid in SOLIDS.items():
    a = a_param(solid)
    eta = eta_formula(a)
    reach = E0**2 / (C_TW * solid[2] * 1e-7)
    median = brentq(lambda y: eta_shallow(a, y) - eta / 2, 1e-6, 0.5)
    single, single_err = eta_single_random(solid)
    # slab width adds an error far below the statistical one
    assert abs(single - eta) < 5 * single_err
    print(f"{name}: Z = {solid[0]}, A = {solid[1]} g/mol, "
          f"rho = {solid[2]:.2f} g/cm^3, I = {solid[3]*1e3:.0f} eV")
    print(f"{name}: range R = {reach:.0f} nm, deepest return = {reach/2:.0f} nm")
    print(f"{name}: a = {a:.4f}, 2^-a = {2**-a:.4f}, eta = {eta:.4f}")
    print(f"{name}: direct integration eta at 5, 10, 20 keV = "
          + ", ".join(f"{eta_direct(solid, e):.4f}" for e in (5., 10., 20.)))
    print(f"{name}: random single collisions eta = {single:.4f}"
          f" +- {single_err:.4f}")
    print(f"{name}: median depth of origin = {median:.3f} R"
          f" = {median*reach:.0f} nm")
    cb = bethe_c(solid, E0)
    print(f"{name}: Bethe log L = {bethe_log(solid, E0):.2f}, "
          f"local c = {cb:.2e} keV^2 cm^2/g")
    print(f"{name}: a with Bethe c = {a_param(solid, cb):.4f}, "
          f"eta = {eta_formula(a_param(solid, cb)):.4f}")
    for label, use_bethe in (("same loss", False), ("Bethe loss", True)):
        full, err, strong, hits = eta_full_random(solid, use_bethe)
        assert full > eta + 5 * err
        a_eff = brentq(lambda q: eta_formula(q) - full, 1e-6, 100)
        print(f"{name}: all collisions, {label}: eta = {full:.3f}"
              f" +- {err:.3f}, effective a = {a_eff:.2f}")
        print(f"{name}:   share with a deflection > 90 deg = {strong:.2f}, "
              f"mean collisions = {hits:.0f}")
    al = screening(solid, E0)
    screened = quad(lambda s: (s + al)**-2, 0.5, 1)[0]
    print(f"{name}: in first Born approximation, screening lowers sigma(>90 deg) by {100*(1-screened):.1f} %")
    beta = np.sqrt(1 - (MC2 / (MC2 + E0))**2)
    print(f"{name}: Born parameter Z alpha/beta = "
          f"{solid[0]*sc.fine_structure/beta:.2f}")
pv = E0 * (E0 + 2 * MC2) / (E0 + MC2)
print(f"relativistic kinematics alone, without spin, raises the Rutherford cross-section by "
      f"{100*((2*E0/pv)**2-1):.1f} %")
print(f"energy cutoff of the simulation = {CUT*1e3:.0f} eV")
print("tests ok")
```

Output:

```
beam energy E0 = 10.0 keV
Thomson-Whiddington constant c = 4.00e+05 keV^2 cm^2/g
k = e^2/(4 pi eps0) = 1.4400 eV nm
a divided by Z^2/A = 0.02452 g/mol
small-a slope 1 - ln 2 = 0.3069
largest orbit angle error = 1.0e-04 rad
Al: Z = 13, A = 26.98 g/mol, rho = 2.70 g/cm^3, I = 166 eV
Al: range R = 926 nm, deepest return = 463 nm
Al: a = 0.1536, 2^-a = 0.8990, eta = 0.0456
Al: direct integration eta at 5, 10, 20 keV = 0.0456, 0.0456, 0.0456
Al: random single collisions eta = 0.0455 +- 0.0005
Al: median depth of origin = 0.166 R = 154 nm
Al: Bethe log L = 4.25, local c = 3.21e+05 keV^2 cm^2/g
Al: a with Bethe c = 0.1911, eta = 0.0563
Al: all collisions, same loss: eta = 0.103 +- 0.002, effective a = 0.36
Al:   share with a deflection > 90 deg = 0.41, mean collisions = 49
Al: all collisions, Bethe loss: eta = 0.159 +- 0.002, effective a = 0.59
Al:   share with a deflection > 90 deg = 0.39, mean collisions = 67
Al: in first Born approximation, screening lowers sigma(>90 deg) by 0.7 %
Al: Born parameter Z alpha/beta = 0.49
Cu: Z = 29, A = 63.55 g/mol, rho = 8.96 g/cm^3, I = 320 eV
Cu: range R = 279 nm, deepest return = 140 nm
Cu: a = 0.3245, 2^-a = 0.7986, eta = 0.0929
Cu: direct integration eta at 5, 10, 20 keV = 0.0929, 0.0929, 0.0929
Cu: random single collisions eta = 0.0930 +- 0.0006
Cu: median depth of origin = 0.162 R = 45 nm
Cu: Bethe log L = 3.60, local c = 2.57e+05 keV^2 cm^2/g
Cu: a with Bethe c = 0.5041, eta = 0.1391
Cu: all collisions, same loss: eta = 0.207 +- 0.002, effective a = 0.79
Cu:   share with a deflection > 90 deg = 0.39, mean collisions = 53
Cu: all collisions, Bethe loss: eta = 0.324 +- 0.003, effective a = 1.40
Cu:   share with a deflection > 90 deg = 0.42, mean collisions = 80
Cu: in first Born approximation, screening lowers sigma(>90 deg) by 1.2 %
Cu: Born parameter Z alpha/beta = 1.09
relativistic kinematics alone, without spin, raises the Rutherford cross-section by 1.9 %
energy cutoff of the simulation = 500 eV
tests ok
```
